**Direct tunnelling through 1.0 and 1.2 nm of silicon dioxide**

For a rectangular barrier, the transmission $T$ falls by the factor $T(d_1)/T(d_2)\approx e^{2\kappa(d_2-d_1)}$, with $\kappa=\sqrt{2m m_e\phi}/\hbar$, barrier height $\phi$ above the electron's energy, oxide mass $m$ in units of the free-electron mass $m_e$, and thicknesses $d_1$ and $d_2$. For 3.1 eV and mass 0.4 the output gives a factor of 9.80, and 0.202 nm of added oxide per factor of ten. The program integrates the Schrödinger equation numerically and asserts that the result agrees with the closed formula for $T$, that the simple exponential holds within its derived bound, and that the decade thickness reduces $T$ tenfold. The two model electrodes have the same ratio of kinetic energy to mass, so at zero voltage they give identical transmissions and amount to a single test case; the independence from other electrodes rests on the algebra. With 1 V across the oxide the two electrodes do differ. There the program asserts that the integrated attenuation lies within 3 percent of the semiclassical value, 8.06, and below the zero-voltage factor. It also asserts that the formula for the mean decay constant agrees with numerical quadrature.

## Verification by program

```python
"""Direct tunnelling through a thin oxide: effect of a thickness increase.

Result under test: for a rectangular barrier the transmission T obeys
    T(d1)/T(d2) ~ exp(2*kappa*(d2-d1)),  kappa = sqrt(2*m*m_e*phi)/hbar,
where phi is the barrier height above the electron's energy, m the oxide
mass in electron masses, and d1, d2 the oxide thicknesses.
Also tested: the full rectangular-barrier T, and the semiclassical
attenuation when a fixed voltage V drops across the oxide.
Energies are in eV, lengths in nm, masses in electron masses.
The reference T comes from numerical integration of the Schroedinger equation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

HBAR2_OVER_ME = const.hbar**2 / (const.m_e * const.e) * 1e18  # eV nm^2

phi = 3.1
m_ox = 0.4
d1, d2 = 1.0, 1.2
voltage = 1.0
electrodes = [(0.2, 0.1), (1.0, 0.5)]  # (mass, kinetic energy in eV)


def wave_number(mass, energy):
    """Wave number, or decay constant, for a positive energy difference."""
    return np.sqrt(2 * mass * energy / HBAR2_OVER_ME)


def numerical_transmission(d, mass, kinetic, drop=0.0):
    """Integrate from the transmitted wave back to the incident side."""
    v_in = wave_number(mass, kinetic) / mass
    v_out = wave_number(mass, kinetic + drop) / mass

    def rhs(x, y):
        psi, flux = y  # flux = (d psi/dx)/mass is continuous
        barrier = phi - drop * x / d
        return [m_ox * flux, 2 * barrier / HBAR2_OVER_ME * psi]

    start = np.array([1.0 + 0j, 1j * v_out])
    sol = solve_ivp(rhs, (d, 0.0), start, method="DOP853",
                    rtol=1e-11, atol=1e-12)
    assert sol.success
    psi, flux = sol.y[:, -1]
    incident = 0.5 * (psi + flux / (1j * v_in))
    return v_out / v_in / abs(incident)**2


def matching_factor(mass, kinetic):
    v = wave_number(mass, kinetic) / mass
    w = wave_number(m_ox, phi) / m_ox
    return ((v**2 + w**2) / (2 * v * w))**2


kappa = wave_number(m_ox, phi)
exponent = 2 * kappa * (d2 - d1)
attenuation = np.exp(exponent)
decade = np.log(10) / (2 * kappa)
q1 = np.exp(-2 * kappa * d1)
log_bound = 2 * np.log((1 + q1) / (1 - q1))

print(f"hbar^2/m_e = {HBAR2_OVER_ME:.6f} eV nm^2")
print(f"barrier height = {phi:.1f} eV")
print(f"oxide mass = {m_ox:.1f} electron masses")
print(f"thicknesses = {d1:.1f} and {d2:.1f} nm")
print(f"decay constant kappa = {kappa:.4f} nm^-1")
print(f"2 kappa d1 = {2 * kappa * d1:.4f} (dimensionless)")
print(f"2 kappa d2 = {2 * kappa * d2:.4f} (dimensionless)")
print(f"2 kappa (d2-d1) = {exponent:.4f} (dimensionless)")
print(f"attenuation factor T(d1)/T(d2) = {attenuation:.3f}")
print(f"remaining fraction T(d2)/T(d1) = {1 / attenuation:.4f}")
print(f"thickness per decade = {decade:.4f} nm")
print(f"q1 = exp(-2 kappa d1) = {q1:.3e}")
print(f"bound on log of correction = {log_bound:.2e}")

# Zero oxide voltage: closed form, cancellation of prefactor, decade thickness
for mass, kinetic in electrodes:
    A = matching_factor(mass, kinetic)
    T = {d: numerical_transmission(d, mass, kinetic) for d in (d1, d2)}
    for d in (d1, d2):
        closed = 1 / (1 + A * np.sinh(kappa * d)**2)
        assert abs(T[d] / closed - 1) < 1e-7
    ratio = T[d1] / T[d2]
    # 1e-7 allows for the error of the numerical integration
    assert abs(np.log(ratio) - exponent) < log_bound + 1e-7
    T_decade = numerical_transmission(d1 + decade, mass, kinetic)
    assert abs(np.log(T[d1] / T_decade) - np.log(10)) < log_bound + 1e-7
    print(f"electrode mass {mass:.1f} electron masses, "
          f"kinetic energy {kinetic:.1f} eV:")
    print(f"  matching factor A = {A:.4f}, prefactor 4/A = {4 / A:.4f}")
    print(f"  integrated T(d1) = {T[d1]:.4e}")
    print(f"  integrated T(d2) = {T[d2]:.4e}")
    print(f"  integrated T(d1)/T(d2) = {ratio:.5f}")

# Fixed voltage across the oxide: tilted barrier
kappa_mean = (np.sqrt(2 * m_ox / HBAR2_OVER_ME) * 2
              * (phi**1.5 - (phi - voltage)**1.5) / (3 * voltage))
kappa_quad = quad(lambda s: wave_number(m_ox, phi - voltage * s), 0, 1)[0]
assert abs(kappa_mean / kappa_quad - 1) < 1e-10
tilted = np.exp(2 * kappa_mean * (d2 - d1))
print(f"oxide voltage = {voltage:.1f} V")
print(f"mean decay constant = {kappa_mean:.4f} nm^-1")
print(f"semiclassical attenuation with voltage = {tilted:.3f}")
for mass, kinetic in electrodes:
    ratio = (numerical_transmission(d1, mass, kinetic, voltage)
             / numerical_transmission(d2, mass, kinetic, voltage))
    # the semiclassical form neglects barrier-slope terms, which change
    # this ratio by much less than the 3 percent allowed here
    assert abs(ratio / tilted - 1) < 0.03
    assert ratio < attenuation
    print(f"  integrated attenuation, electrode mass {mass:.1f}: {ratio:.3f}")

print("all assertions hold")
```

It prints:

```
hbar^2/m_e = 0.076200 eV nm^2
barrier height = 3.1 eV
oxide mass = 0.4 electron masses
thicknesses = 1.0 and 1.2 nm
decay constant kappa = 5.7049 nm^-1
2 kappa d1 = 11.4098 (dimensionless)
2 kappa d2 = 13.6918 (dimensionless)
2 kappa (d2-d1) = 2.2820 (dimensionless)
attenuation factor T(d1)/T(d2) = 9.796
remaining fraction T(d2)/T(d1) = 0.1021
thickness per decade = 0.2018 nm
q1 = exp(-2 kappa d1) = 1.109e-05
bound on log of correction = 4.43e-05
electrode mass 0.2 electron masses, kinetic energy 0.1 eV:
  matching factor A = 4.3911, prefactor 4/A = 0.9109
  integrated T(d1) = 1.0099e-05
  integrated T(d2) = 1.0309e-06
  integrated T(d1)/T(d2) = 9.79604
electrode mass 1.0 electron masses, kinetic energy 0.5 eV:
  matching factor A = 4.3911, prefactor 4/A = 0.9109
  integrated T(d1) = 1.0099e-05
  integrated T(d2) = 1.0309e-06
  integrated T(d1)/T(d2) = 9.79604
oxide voltage = 1.0 V
mean decay constant = 5.2165 nm^-1
semiclassical attenuation with voltage = 8.058
  integrated attenuation, electrode mass 0.2: 8.074
  integrated attenuation, electrode mass 1.0: 8.057
all assertions hold
```
